# Image Charges and the Apparent Hubbard U in Silicon Supercells: a program that tests the result

```python
"""
Result under test: in a cubic supercell of side L with a neutralizing
background, the uncorrected Hubbard U = E(+) + E(-) - 2 E(0) of a localized
defect is too low by alpha*ke/(eps*L) at leading order in 1/L.
  alpha : Madelung constant of a simple cubic array of charges in a background
  ke    : e^2/(4 pi epsilon_0) in eV nm
  eps   : relative dielectric constant of the host
  sigma : Gaussian width of the defect charge (nm)
  ell   : decay length of the unscreened short-range interaction (nm)
Energies are in eV and lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

ke = const.e / (4 * np.pi * const.epsilon_0) * 1e9
kB = const.k / const.e
bohr = const.physical_constants["Bohr radius"][0] * 1e9

# Rough silicon values and chosen model levels
a_si, eps, gap, temperature = 0.543, 11.7, 1.12, 300.0
raw_plus_zero, raw_zero_minus = 0.60, 0.50
L = 2 * a_si


def integer_grid(n):
    x = np.arange(-n, n + 1)
    return np.array(np.meshgrid(x, x, x, indexing="ij")).reshape(3, -1).T


def ewald_potential(point, eta):
    """Zero-average potential of unit charges on a unit cubic lattice.
    At the origin the charge's own 1/r is left out."""
    point = np.asarray(point, float)
    n = integer_grid(5)
    dist = np.linalg.norm(point - n, axis=1)
    at_charge = dist.min() < 1e-12
    dist = dist[dist > 1e-12]
    value = np.sum(erfc(eta * dist) / dist) - np.pi / eta**2
    G = 2 * np.pi * integer_grid(8)
    G2 = np.sum(G**2, axis=1)
    keep = G2 > 0
    G, G2 = G[keep], G2[keep]
    value += np.sum(4 * np.pi / G2 * np.exp(-G2 / (4 * eta**2))
                    * np.cos(G @ point))
    if at_charge:
        value -= 2 * eta / np.sqrt(np.pi)
    return value


alpha = -ewald_potential([0, 0, 0], 2.0)
v_far = ewald_potential([0.5, 0.5, 0.5], 2.0)
assert abs(alpha + ewald_potential([0, 0, 0], 2.6)) < 1e-9

# Direct sums over neutral cubic cells, without Ewald splitting.
# Integral of 1/r over a unit cube, seen from its centre, by six pyramids:
nodes, weights = np.polynomial.legendre.leggauss(40)
x, w = nodes / 2, weights / 2
face = np.sum(w[:, None] * w[None, :]
              / np.sqrt(0.25 + x[:, None]**2 + x[None, :]**2))
cube_integral = 1.5 * face
# Average potential of the cells, from the second moment of their charge:
second_moment = -3 * np.sum(w * x**2)
average_potential = -2 * np.pi / 3 * second_moment


def direct_potential(coords):
    """Potential at the centre of a cube of cells with charges at coords."""
    X, Y, Z = np.meshgrid(coords, coords, coords, indexing="ij")
    r = np.sqrt(X**2 + Y**2 + Z**2).ravel()
    r = r[r > 1e-12]
    return (np.sum(1 / r) - len(coords)**2 * cube_integral
            - average_potential)


direct_self = direct_potential(np.arange(-30, 31).astype(float))
direct_far = direct_potential(np.arange(-30, 30) + 0.5)
assert abs(direct_self + alpha) < 3e-4
assert abs(direct_far - v_far) < 3e-4


# Energy of one charge: periodic sum minus isolated integral
def weight(k2, sigma, ell):
    screening = 1 / eps + (1 - 1 / eps) * k2 * ell**2 / (1 + k2 * ell**2)
    return np.exp(-k2 * sigma**2) * screening


def periodic_minus_isolated(side, sigma, ell):
    nmax = int(np.ceil(6.0 / sigma * side / (2 * np.pi)))
    G2 = np.sum((2 * np.pi / side * integer_grid(nmax))**2, axis=1)
    G2 = G2[G2 > 0]
    periodic = ke / (2 * side**3) * np.sum(4 * np.pi / G2
                                           * weight(G2, sigma, ell))
    integral = quad(lambda k: weight(k * k, sigma, ell), 0, 8 / sigma,
                    epsabs=1e-11, epsrel=1e-11, limit=200)[0]
    return periodic - ke / np.pi * integral


def leading_correction(side, eps_r=eps):
    return alpha * ke / (2 * eps_r * side)


C = leading_correction(L)
cases = [(0.10, 0.05), (0.20, 0.05), (0.10, 0.10)]
case_results = []
for sigma, ell in cases:
    numeric = periodic_minus_isolated(L, sigma, ell)
    c = (1 - 1 / eps) * ell**2 - sigma**2 / eps
    formula = -C - 2 * np.pi * ke * c / L**3
    # images of the short-range tails are left out of the formula
    assert abs(numeric - formula) < 1e-3
    case_results.append(-2 * numeric)

# 1/L coefficient from two larger cells, with the 1/L^3 part eliminated
L3, L4 = 3 * a_si, 4 * a_si
D3 = periodic_minus_isolated(L3, 0.10, 0.05)
D4 = periodic_minus_isolated(L4, 0.10, 0.05)
coefficient = -(L4**3 * D4 - L3**3 * D3) / (L4**2 - L3**2)
assert abs(coefficient / (alpha * ke / (2 * eps)) - 1) < 1e-4
U_error_from_cells = 2 * coefficient / L
assert abs(U_error_from_cells - 0.32) < 0.005

# Worked example: energies relative to the neutral state at E_F = 0
charges = np.array([1, 0, -1])
raw = np.array([-raw_plus_zero, 0.0, raw_zero_minus])
corrected = raw + charges**2 * C
fermi = np.linspace(0, gap, 11201)


def hubbard(energies):
    return energies[0] + energies[2] - 2 * energies[1]


def neutral_window(energies):
    lines = energies[:, None] + charges[:, None] * fermi[None, :]
    return np.sum(np.argmin(lines, axis=0) == 1) * (fermi[1] - fermi[0])


def largest_neutral_fraction(energies):
    lines = energies[:, None] + charges[:, None] * fermi[None, :]
    boltz = np.exp(-(lines - lines.min(axis=0)) / (kB * temperature))
    boltz[1] *= 2
    return np.max(boltz[1] / boltz.sum(axis=0))


U_raw, U_cor = hubbard(raw), hubbard(corrected)
window_raw, window_cor = neutral_window(raw), neutral_window(corrected)
assert window_raw == 0
assert abs(window_cor - U_cor) < 3e-4
# A common potential offset moves the levels but not the window width
assert abs(neutral_window(corrected + 0.15 * charges) - window_cor) < 3e-4
frac_raw = largest_neutral_fraction(raw)
frac_cor = largest_neutral_fraction(corrected)
for U_value, fraction in ((U_raw, frac_raw), (U_cor, frac_cor)):
    predicted = 1 / (1 + np.exp(-U_value / (2 * kB * temperature)))
    assert abs(fraction - predicted) < 1e-4

# Sizes of neglected effects
density = 32 / (a_si / bohr)**3
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
tf_length = bohr / np.sqrt(4 * k_fermi / np.pi)
remainder = 2 * ke / (eps * L) * (alpha / 2 + v_far)
shallow_mass = 0.3
shallow_radius = eps / shallow_mass * bohr
assert shallow_radius > L

print(f"Lattice constant a (rough)            {a_si:.3f} nm")
print(f"Cell side L, 64 atoms                 {L:.3f} nm")
print(f"Dielectric constant (rough)           {eps:.1f}")
print(f"Band gap (rough)                      {gap:.2f} eV")
print(f"Temperature                           {temperature:.0f} K")
print(f"e^2/(4 pi eps0)                       {ke:.5f} eV nm")
print(f"Madelung constant, Ewald              {alpha:.5f}")
print(f"Madelung constant, direct sum         {-direct_self:.5f}")
print(f"Unit-cube integral of 1/r             {cube_integral:.5f}")
print(f"Average potential removed (times L)   {average_potential:.5f}")
print(f"Correction C per charged state        {C:.4f} eV")
print(f"Lowering of U, 2C                     {2 * C:.4f} eV")
print(f"Same, from 216 and 512 atom sums      {U_error_from_cells:.4f} eV")
print(f"Raw level (+/0)                       {raw_plus_zero:.3f} eV")
print(f"Raw level (0/-)                       {raw_zero_minus:.3f} eV")
print(f"Raw U                                 {U_raw:.3f} eV")
print(f"Corrected level (+/0)                 {-corrected[0]:.3f} eV")
print(f"Corrected level (0/-)                 {corrected[2]:.3f} eV")
print(f"Corrected U                           {U_cor:.3f} eV")
print(f"Neutral window, raw (scan)            {window_raw:.3f} eV")
print(f"Neutral window, corrected (scan)      {window_cor:.3f} eV")
print(f"Largest neutral fraction, raw         {frac_raw:.3f}")
print(f"Largest neutral fraction, corrected   {frac_cor:.3f}")
print("Lowering of U with the short-range terms included:")
for (sigma, ell), result in zip(cases, case_results):
    print(f"  sigma {sigma:.2f} nm, ell {ell:.2f} nm          {result:.3f} eV")
print(f"Thomas-Fermi length, Si valence       {tf_length:.4f} nm")
print(f"2C with dielectric constant 13        "
      f"{2 * leading_correction(L, 13.0):.3f} eV")
print(f"2C in 216-atom cell                   "
      f"{2 * leading_correction(L3):.3f} eV")
print(f"2C in 512-atom cell                   "
      f"{2 * leading_correction(L4):.3f} eV")
print(f"Far-point potential (times L)         {v_far:.5f}")
print(f"Part of 2C left after far alignment   {remainder:.3f} eV")
print(f"Shallow-state mass (rough)            {shallow_mass:.1f} m_e")
print(f"Shallow-state radius                  {shallow_radius:.2f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
Lattice constant a (rough)            0.543 nm
Cell side L, 64 atoms                 1.086 nm
Dielectric constant (rough)           11.7
Band gap (rough)                      1.12 eV
Temperature                           300 K
e^2/(4 pi eps0)                       1.43996 eV nm
Madelung constant, Ewald              2.83730
Madelung constant, direct sum         2.83730
Unit-cube integral of 1/r             2.38008
Average potential removed (times L)   0.52360
Correction C per charged state        0.1608 eV
Lowering of U, 2C                     0.3215 eV
Same, from 216 and 512 atom sums      0.3215 eV
Raw level (+/0)                       0.600 eV
Raw level (0/-)                       0.500 eV
Raw U                                 -0.100 eV
Corrected level (+/0)                 0.439 eV
Corrected level (0/-)                 0.661 eV
Corrected U                           0.222 eV
Neutral window, raw (scan)            0.000 eV
Neutral window, corrected (scan)      0.222 eV
Largest neutral fraction, raw         0.126
Largest neutral fraction, corrected   0.986
Lowering of U with the short-range terms included:
  sigma 0.10 nm, ell 0.05 nm          0.342 eV
  sigma 0.20 nm, ell 0.05 nm          0.305 eV
  sigma 0.10 nm, ell 0.10 nm          0.438 eV
Thomas-Fermi length, Si valence       0.0479 nm
2C with dielectric constant 13        0.289 eV
2C in 216-atom cell                   0.214 eV
2C in 512-atom cell                   0.161 eV
Far-point potential (times L)         -0.80194
Part of 2C left after far alignment   0.140 eV
Shallow-state mass (rough)            0.3 m_e
Shallow-state radius                  2.06 nm
ALL CHECKS PASSED
```
